**Blocking of a threading dislocation by an orthogonal misfit line**

The program tests the criterion that a threading arm is blocked when the film stress is at most σ_block = max over y of min over d of [K ln(2d/ρ)/(b_x d) − s(y,d)]. Here d is the channel height under the free surface, y the arm position, s the mean resolved obstacle stress in the channel, K the line-energy factor, ρ the core length and b_x the misfit-relieving Burgers component. It asserts that the obstacle stresses follow from the displacements by Hooke's law, that the displacement jump is the Burgers vector, and that the surface is traction-free. It also asserts the closed channel integrals against quadrature, K against the work of creation, the decay far from the obstacle, and the symmetry under reversed travel. The threshold for perpendicular Burgers vectors is recomputed directly from the stresses and agrees within 0.5 %. For a 200 Å film at 0.8 % misfit, the film stress of 1.71 GPa lies between the free-glide threshold of 1.28 GPa and the blocking threshold of 2.24 GPa, sampled at arm positions 5 Å apart, so an upright arm is stopped by an obstacle with a perpendicular Burgers vector. This does not extend to every arm shape or obstacle class: a strongly tilted arm can have a threshold below the film stress, and two of the other classes let the upright arm pass. The output also lists the other three obstacle classes, whose thresholds rest on the largest admitted channel, and the sizes of arm tilt, bowing, core length, Poisson ratio, cubic anisotropy and thermal escape.

## Program and output

```python
"""
Blocking of a threading dislocation by an orthogonal misfit dislocation.

Result under test: the arm is blocked when the film stress does not exceed
  sigma_block = max over y of min over d of
                [ K ln(2 d/core)/(b_x d) - s(y,d) ],
where d is the height of the channel below the free surface, y the position
of the arm relative to the obstacle, s the mean obstacle stress in the channel
(resolved like the film stress), and K ln(2 d/core) the trailing-line energy.

Axes: obstacle line along x at y=z=0, arm travels along y, surface at z=h.
Burgers vectors: displacement of the positive side relative to the negative.
alpha, beta = +1 or -1 label the four classes of obstacle Burgers vector;
turn = +1 or -1 reverses the sense of travel. Units: eV, angstrom, kelvin.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

MU, NU, B, CORE = 0.4, 0.25, 3.8, 2.0
H, STRAIN, TEMP = 200.0, 0.008, 900.0
GPA = sc.e * 1e30 / 1e9            # one eV/angstrom^3 in GPa
KT = sc.k * TEMP / sc.e
BX = B / 2
CLASSES = [(1, 1), (1, -1), (-1, 1), (-1, -1)]


def obstacle_burgers(alpha, beta, turn=1):
    return B * np.array([turn * alpha / 2, 0.5, turn * beta / np.sqrt(2)])


def arm_burgers(turn=1):
    return B * np.array([0.5, turn / 2, -1 / np.sqrt(2)])


def potentials(y, z, h, bo, nu):
    """Plane-strain potentials of an edge line below a free surface."""
    w = y + 1j * (z - h)
    v, u = w + 1j * h, w - 1j * h
    a = MU * (bo[1] + 1j * bo[2]) / (4j * np.pi * (1 - nu))
    c = np.conj(a)
    image = -a / u + 2j * h * c / u**2
    d_image = a / u**2 - 4j * h * c / u**3
    big_phi = a / v + image
    d_big_phi = -a / v**2 + d_image
    big_psi = c / v + 1j * h * a / v**2 - c / u - image - w * d_image
    phi = a * np.log(v) - a * np.log(u) - 2j * h * c / u
    psi = c * np.log(v) - 1j * h * a / v - c * np.log(u) - w * image
    return w, v, u, phi, psi, big_phi, d_big_phi, big_psi


def stresses(y, z, h, bo, nu=NU):
    """Return xx, yy, zz, yz, xy, xz stresses of the obstacle."""
    w, v, u, _, _, big_phi, d_big_phi, big_psi = potentials(y, z, h, bo, nu)
    trace = 4 * np.real(big_phi)
    q = np.conj(w) * d_big_phi + big_psi
    screw = MU * bo[0] / (2 * np.pi) * (1 / v - 1 / u)
    return (nu * trace, trace / 2 - q.real, trace / 2 + q.real, q.imag,
            screw.imag, screw.real)


def displacement(y, z, h, bo, nu=NU):
    w, v, u, phi, psi, big_phi, _, _ = potentials(y, z, h, bo, nu)
    edge = ((3 - 4 * nu) * phi - w * np.conj(big_phi) - np.conj(psi)) / (2 * MU)
    ux = bo[0] / (2 * np.pi) * np.imag(np.log(v) - np.log(u))
    return np.array([ux, edge.real, edge.imag])


def slip_work(tensor, turn=1):
    """Energy released per advance and per height for slip of the arm."""
    xx, _, zz, yz, xy, xz = tensor
    bx, by, bz = arm_burgers(turn)
    ratio = 1 / np.sqrt(2)          # n_z / n_x of the glide plane
    return (bx * xx + by * xy + bz * xz
            + ratio * (bx * xz + by * yz + bz * zz))


def channel_work(y, d, h, alpha, beta, turn=1, nu=NU):
    """Obstacle work integrated over the channel, in closed form."""
    bo = obstacle_burgers(alpha, beta, turn)

    def primitives(z):
        w, v, u, phi, psi, big_phi, _, _ = potentials(y, z, h, bo, nu)
        return (phi, phi + w * np.conj(big_phi) + np.conj(psi),
                np.log(v) - np.log(u))
    top, foot = primitives(h), primitives(h - d)
    d_phi, d_force, d_log = [t - f for t, f in zip(top, foot)]
    force = -1j * d_force
    trace = 4 * np.imag(d_phi)
    c = MU * bo[0] / (2 * np.pi)
    return slip_work((nu * trace, force.real, trace - force.real, force.imag,
                      -c * d_log.real, c * d_log.imag), turn)


def line_factor(nu=NU):
    return MU * B**2 * (0.75 / (1 - nu) + 0.25) / (4 * np.pi)


def required(d, nu=NU, core=CORE):
    return line_factor(nu) * np.log(2 * d / core) / (BX * d)


def threshold_map(h, alpha, beta, nu=NU, core=CORE):
    y = np.linspace(-3, 3, 241)[:, None] * h
    d = np.linspace(0.2 * h, h - core, 500)[None, :]
    s = channel_work(y, d, h, alpha, beta, nu=nu) / (BX * d)
    return y[:, 0], d[0], required(d, nu, core) - s


def blocking(h, alpha, beta, nu=NU, core=CORE):
    y, d, need = threshold_map(h, alpha, beta, nu, core)
    i = np.argmax(need.min(axis=1))
    j = np.argmin(need[i])
    return need[i, j], y[i], d[j]


def blocking_by_quadrature(h, alpha, beta, tilt=0.0):
    """Same threshold from the stresses themselves; the arm may be tilted."""
    x, weight = np.polynomial.legendre.leggauss(48)
    bo = obstacle_burgers(alpha, beta)
    d = np.linspace(0.2 * h, h - CORE, 80)[:, None]
    rise = d * (x[None, :] + 1) / 2
    worst = -np.inf
    for y in np.linspace(-3, 3, 241) * h:
        f = slip_work(stresses(y + tilt * rise, h - d + rise, h, bo))
        work = (f * weight).sum(axis=1) * d[:, 0] / 2
        need = required(d[:, 0]) - work / (BX * d[:, 0])
        worst = max(worst, need.min())
    return worst


def centre_integral(t, alpha, beta, nu=NU):
    c1 = 1 - 2 * nu - alpha * (1 - nu) - beta
    c2 = 4 * nu - 6 - 2 * beta
    c3 = 4 + 4 * beta
    return (c1 * np.log((1 + t) / (1 - t)) + c2 * t / (1 + t)
            + c3 * t * (2 + t) / (2 * (1 + t)**2))


# Stress field: Hooke's law from displacements, Burgers jump, free surface
lam = 2 * MU * NU / (1 - 2 * NU)
for alpha, beta in CLASSES:
    bo = obstacle_burgers(alpha, beta)
    for y, z in [(37.0, 61.0), (-80.0, 150.0), (25.0, -40.0)]:
        e = 0.01
        gy = (displacement(y + e, z, H, bo) - displacement(y - e, z, H, bo)) / (2*e)
        gz = (displacement(y, z + e, H, bo) - displacement(y, z - e, H, bo)) / (2*e)
        dil = gy[1] + gz[2]
        hooke = [lam * dil, lam * dil + 2 * MU * gy[1],
                 lam * dil + 2 * MU * gz[2], MU * (gy[2] + gz[1]),
                 MU * gy[0], MU * gz[0]]
        assert np.allclose(hooke, stresses(y, z, H, bo), rtol=1e-5, atol=1e-9)
    jump = displacement(-50.0, 1e-7, H, bo) - displacement(-50.0, -1e-7, H, bo)
    assert np.allclose(jump, bo, atol=1e-6)
    surf = stresses(np.array([-300.0, -20.0, 0.0, 90.0]), H, H, bo)
    assert max(np.abs(surf[k]).max() for k in (2, 3, 5)) < 1e-12

# Channel integrals against quadrature; far field; reversal of travel
M = MU * B / (4 * np.pi * (1 - NU))
for alpha, beta in CLASSES:
    for turn in (1, -1):
        bo = obstacle_burgers(alpha, beta, turn)
        for y, d in [(0.0, 150.0), (45.0, 180.0), (-90.0, 110.0)]:
            direct = quad(lambda z: slip_work(stresses(y, z, H, bo), turn),
                          H - d, H, epsabs=1e-11, epsrel=1e-10)[0]
            closed = channel_work(y, d, H, alpha, beta, turn)
            assert abs(direct - closed) < 1e-8
            mirrored = channel_work(-y, d, H, alpha, beta, -turn)
            assert abs(mirrored - closed) < 1e-8
            if y == 0.0:
                centre = BX * M * centre_integral(d / H, alpha, beta)
                assert abs(direct - centre) < 1e-8
    assert abs(channel_work(50 * H, 0.9 * H, H, alpha, beta)) < 0.02 * BX * M


# Line energy from the work of creation on the inclined slip plane
def creation_energy(depth, cut=1e-3):
    bo = obstacle_burgers(1, 1)
    ny, nz = np.sqrt(2 / 3), -1 / np.sqrt(3)

    def integrand(log_s):
        s = np.exp(log_s)
        _, yy, zz, yz, xy, xz = stresses(-nz * s, ny * s, depth, bo)
        traction = np.array([xy * ny + xz * nz, yy * ny + yz * nz,
                             yz * ny + zz * nz])
        return -0.5 * s * np.dot(bo, traction)
    return quad(integrand, np.log(cut), np.log(depth / ny), epsrel=1e-9)[0]


K = line_factor()
slope = (creation_energy(2 * H) - creation_energy(H)) / np.log(2)
assert abs(slope / K - 1) < 1e-4

# Worked example
biaxial = 2 * MU * (1 + NU) / (1 - NU)
film = biaxial * STRAIN
free = required(H)
sig, y_worst, d_worst = blocking(H, 1, 1)
direct_sig = blocking_by_quadrature(H, 1, 1)
assert abs(direct_sig / sig - 1) < 5e-3      # coarser grid in channel height
assert free < film < sig

d_line = np.linspace(0.2 * H, H - CORE, 4000)
centre_need = required(d_line) - M * centre_integral(d_line / H, 1, 1) / d_line
j0 = np.argmin(centre_need)
obstacle_mean = channel_work(y_worst, d_worst, H, 1, 1) / (BX * d_worst)

print(f"shear modulus {MU:.2f} eV/A^3, Poisson ratio {NU:.2f}")
print(f"Burgers length {B:.2f} A, core length {CORE:.2f} A")
print(f"film thickness {H:.0f} A, misfit strain {100*STRAIN:.2f} %")
print(f"biaxial modulus {biaxial:.4f} eV/A^3")
print(f"M {M:.5f} eV/A^2, K {K:.5f} eV/A")
print(f"K from work of creation {slope:.5f} eV/A")
print(f"film stress {film:.6f} eV/A^3 = {film*GPA:.3f} GPa")
print(f"free-glide threshold {free:.6f} eV/A^3 = {free*GPA:.3f} GPa")
print("Perpendicular Burgers vectors (alpha=beta=1):")
print(f"threshold directly above line {centre_need[j0]:.6f} eV/A^3")
print(f"channel directly above line {d_line[j0]:.1f} A")
print(f"integral I there {centre_integral(d_line[j0]/H, 1, 1):.4f}")
print(f"blocking threshold {sig:.6f} eV/A^3 = {sig*GPA:.3f} GPa")
print(f"same by direct quadrature {direct_sig:.6f} eV/A^3")
print(f"blocking threshold as strain {100*sig/biaxial:.3f} %")
print(f"worst sampled arm position {y_worst:.1f} A, best channel {d_worst:.1f} A")
print(f"mean obstacle stress there {obstacle_mean:.6f} eV/A^3")
print(f"reduced channel stress {film+obstacle_mean:.6f} eV/A^3")
print(f"required channel stress {required(d_worst):.6f} eV/A^3")

h_free = brentq(lambda h: required(h) - film, 60, 1500)
print(f"free-glide critical thickness {h_free:.1f} A = {h_free/10:.2f} nm")
print("Classes: |cos| is between the two Burgers vectors")
for alpha, beta in CLASSES:
    value, yy, dd = blocking(H, alpha, beta)
    h_pass = brentq(lambda h: blocking(h, alpha, beta)[0] - film, 60, 1500,
                    xtol=0.02)
    cosine = abs(np.dot(arm_burgers(), obstacle_burgers(alpha, beta))) / B**2
    c1 = 1 - 2 * NU - alpha * (1 - NU) - beta
    print(f"alpha {alpha:+d} beta {beta:+d} |cos| {cosine:.2f} c1 {c1:+.3f}")
    print(f"  threshold {value:.6f} eV/A^3, y {yy:.1f} A, d {dd:.1f} A")
    print(f"  passing thickness {h_pass:.1f} A = {h_pass/10:.2f} nm")

# Sizes of neglected or uncertain effects
print("Neglected or uncertain effects, perpendicular class:")
for tilt in (-0.5, 0.5):
    value = blocking_by_quadrature(H, 1, 1, tilt)
    print(f"arm tilt dy/dz {tilt:+.1f}: threshold {value:.6f} eV/A^3")
for core in (1.0, 4.0):
    value = blocking(H, 1, 1, core=core)[0]
    print(f"core length {core:.1f} A: threshold {value:.6f} eV/A^3")
for nu in (0.20, 0.30):
    value = blocking(H, 1, 1, nu=nu)[0] * (1 - nu) / (2 * MU * (1 + nu))
    print(f"Poisson ratio {nu:.2f}: threshold strain {100*value:.3f} %")
tension = K * np.log(2 * H / CORE)
radius = tension / (film * B / np.sqrt(6))
print(f"bowing radius {radius:.1f} A, slant film height {H*np.sqrt(1.5):.1f} A")
y, d, need = threshold_map(H, 1, 1)
gain = (BX * d * (film - need)).max(axis=1)
uphill = np.clip(-gain, 0, None).sum() * (y[1] - y[0])
print(f"uphill energy {uphill:.1f} eV; kT at {TEMP:.0f} K {KT:.4f} eV")
print(f"width of blocked interval {(gain < 0).sum()*(y[1]-y[0]):.0f} A")
c11, c12, c44 = 166.0, 64.0, 80.0       # rough silicon-like constants, GPa
cubic = c11 + c12 - 2 * c12**2 / c11
print(f"rough cubic constants {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"cubic/isotropic biaxial modulus {cubic/(biaxial*GPA):.3f}")
print(f"cubic shear moduli {(c11-c12)/2:.0f} to {c44:.0f} GPa; "
      f"model {MU*GPA:.1f} GPa")
print("checks complete")
```

It prints:

```
shear modulus 0.40 eV/A^3, Poisson ratio 0.25
Burgers length 3.80 A, core length 2.00 A
film thickness 200 A, misfit strain 0.80 %
biaxial modulus 1.3333 eV/A^3
M 0.16128 eV/A^2, K 0.57455 eV/A
K from work of creation 0.57455 eV/A
film stress 0.010667 eV/A^3 = 1.709 GPa
free-glide threshold 0.008011 eV/A^3 = 1.283 GPa
Perpendicular Burgers vectors (alpha=beta=1):
threshold directly above line 0.012400 eV/A^3
channel directly above line 178.9 A
integral I there -4.0307
blocking threshold 0.013993 eV/A^3 = 2.242 GPa
same by direct quadrature 0.013993 eV/A^3
blocking threshold as strain 1.049 %
worst sampled arm position 20.0 A, best channel 162.9 A
mean obstacle stress there -0.004536 eV/A^3
reduced channel stress 0.006131 eV/A^3
required channel stress 0.009457 eV/A^3
free-glide critical thickness 140.1 A = 14.01 nm
Classes: |cos| is between the two Burgers vectors
alpha +1 beta +1 |cos| 0.00 c1 -1.250
  threshold 0.013993 eV/A^3, y 20.0 A, d 162.9 A
  passing thickness 273.2 A = 27.32 nm
alpha +1 beta -1 |cos| 1.00 c1 +0.750
  threshold 0.010727 eV/A^3, y -35.0 A, d 198.0 A
  passing thickness 201.3 A = 20.13 nm
alpha -1 beta +1 |cos| 0.50 c1 +0.250
  threshold 0.009628 eV/A^3, y 10.0 A, d 198.0 A
  passing thickness 177.3 A = 17.73 nm
alpha -1 beta -1 |cos| 0.50 c1 +2.250
  threshold 0.009202 eV/A^3, y -70.0 A, d 198.0 A
  passing thickness 167.6 A = 16.76 nm
Neglected or uncertain effects, perpendicular class:
arm tilt dy/dz -0.5: threshold 0.012446 eV/A^3
arm tilt dy/dz +0.5: threshold 0.014190 eV/A^3
core length 1.0 A: threshold 0.015263 eV/A^3
core length 4.0 A: threshold 0.012814 eV/A^3
Poisson ratio 0.20: threshold strain 1.108 %
Poisson ratio 0.30: threshold strain 0.998 %
bowing radius 184.0 A, slant film height 244.9 A
uphill energy 63.1 eV; kT at 900 K 0.0776 eV
width of blocked interval 105 A
rough cubic constants 166, 64, 80 GPa
cubic/isotropic biaxial modulus 0.846
cubic shear moduli 51 to 80 GPa; model 64.1 GPa
checks complete
```
